# Response of the minimum emitter grade to bias, doping and band offset

**Question.** An n-p-n heterojunction bipolar transistor has an In0.52Al0.48As emitter and an In0.53Ga0.47As base. A chirped superlattice inside the emitter grades the junction, and its length is the smallest that removes the conduction-band spike. What happens, in sign and size, if one of the following is changed?

1. The base-emitter voltage $V_{BE}$ rises by 0.10 V.
2. The emitter doping $N_E$ falls to one quarter.
3. The conduction-band offset $\Delta E_c$ is halved by another emitter alloy.
4. The grade is grown at half the minimum length.
5. The grade keeps its original length, but $V_{BE}$ rises as in change 1.

Changes 1 to 3 ask for the new minimum length. Changes 4 and 5 ask for the current gain.

## Model and reference case

- The base doping is much larger than $N_E$, so the whole electrostatic drop is placed in the emitter.
- Doping $N_E$ and permittivity $\varepsilon$ are uniform through emitter and grade. Mobile charge in the depletion region is neglected.
- The effective band edges of the superlattice vary linearly over the length $W_g$, which starts at the base and ends inside the depletion region.
- Carriers cross the barriers thermally, without tunnelling, and obey Boltzmann statistics in the emitter.

The reference case has $T$ = 300 K and $V_{BE}$ = 0.50 V. Its assumed parameters are $\Delta E_c$ = 0.52 eV, $\Delta E_v$ = 0.20 eV, relative permittivity 12.5, $N_E$ = 2 × 10¹⁷ cm⁻³ and built-in voltage $V_{bi}$ = 1.25 V.

## The minimum length

Let $x$ be the distance from the base into the emitter, and let $k = q^2N_E/(2\varepsilon)$. The depletion width is

$$x_n=\sqrt{\frac{2\varepsilon(V_{bi}-V_{BE})}{qN_E}} .$$

Between the base and $x$, the electrostatic energy of an electron falls by $k(2x_nx-x^2)$. Inside the grade, the alloy raises the band edge by $\Delta E_c\,x/W_g$. Relative to the base, the conduction-band edge is therefore

$$E_c(x)-E_c(0)=\Delta E_c\frac{x}{W_g}-k(2x_nx-x^2),\qquad 0\le x\le W_g .$$

This function is convex and starts at zero. It stays at or below zero throughout the grade if and only if it does so at $x=W_g$. Beyond the grade the edge falls further. The condition at $W_g$ is a quadratic inequality, and for $W_g\le x_n$ it gives $W_g\ge W_{\min}$ with

$$W_{\min}=x_n-\sqrt{x_n^2-\frac{2\varepsilon\,\Delta E_c}{q^2N_E}} .$$

A second form shows the responses more clearly. Let $B=q(V_{bi}-V_{BE})-\Delta E_c$ be the height of the base conduction edge above that of the neutral emitter. Then

$$W_{\min}=\frac{\sqrt{B+\Delta E_c}-\sqrt{B}}{\sqrt{k}},\qquad B\ge 0 .$$

The built-in voltage follows from the alignment of the Fermi levels: $qV_{bi}=E_{g,B}+\Delta E_c-\delta_n-\delta_p$. Here $E_{g,B}$ is the base gap, $\delta_n$ is the distance from the Fermi level up to the emitter conduction edge, and $\delta_p$ is the distance from the base valence edge up to the Fermi level. Hence

$$B=E_{g,B}-\delta_n-\delta_p-qV_{BE},$$

which does not contain $\Delta E_c$.

For the reference case, $x_n$ = 72.0 nm, $B$ = 0.230 eV and $W_{\min}$ = 32.1 nm.

## The gain exponent

If the grade is too short, the highest point of the conduction band lies at $x=W_g$. It exceeds the base edge by

$$h=\Delta E_c-k(2x_nW_g-W_g^2).$$

Electrons then face the barrier $B+h$. Holes face $q(V_{bi}-V_{BE})+\Delta E_v$. The gain contains the Boltzmann factor of the difference between the hole and electron barriers, and this difference is

$$\Delta E_c+\Delta E_v-h=\Delta E_g-h .$$

An abrupt junction has $h=\Delta E_c$, which leaves $\Delta E_v$ = 0.20 eV. A sufficient grade has no spike and gives the full $\Delta E_g$ = 0.720 eV. Other factors in the gain are held fixed below.

## Prediction by reasoning

**1. Higher $V_{BE}$: longer.** The depletion region shrinks, and the field falls at every point of the grade. More length is needed to collect an electrostatic drop equal to $\Delta E_c$. The slope is

$$\frac{dW_{\min}}{dV_{BE}}=\frac{q}{2\sqrt{k}}\left(\frac{1}{\sqrt{B}}-\frac{1}{\sqrt{B+\Delta E_c}}\right)>0 .$$

It grows as $B$ falls, so a finite rise in voltage has more effect than the initial slope predicts.

**2. Lower $N_E$: more than twice as long.** At fixed $B$, the length scales as $1/\sqrt{N_E}$, which gives a factor of 2. The lower doping also raises $\delta_n$ by $k_BT\ln 4$ and lowers $B$ by the same amount. By the argument of change 1, this lengthens the grade further.

**3. Half the offset: shorter, but by less than half.** The base, $\delta_n$ and $V_{BE}$ are kept, so $B$ is unchanged while $V_{bi}$ falls by $\Delta E_c/(2q)$, with $\Delta E_c$ the original offset. At fixed $B$, $W_{\min}$ is a concave function of the offset that starts at zero. Half the offset therefore needs more than half the length.

**4. Half the length: a spike below half the offset.** The field is strongest next to the base, so the first half of the original length supplies more than half of the required drop. Inserting $W_g=W_{\min}/2$ gives

$$h=\frac{\Delta E_c}{2}-\frac{kW_{\min}^2}{4}.$$

The gain exponent falls by this $h$.

**5. Old grade, higher $V_{BE}$: the spike returns.** The grade is now shorter than the minimum found in change 1. If the depletion width shrinks from $x_n$ to $x_n'$, the drop across the grade falls short by

$$h=2kW_g(x_n-x_n').$$

The gain exponent falls by this amount.

## Prediction by calculation

| Change | New $W_{\min}$ (nm) | Ratio to reference |
|---|---:|---:|
| 1. $V_{BE}$ up by 0.10 V | 37.0 | 1.15 |
| 2. $N_E$ to one quarter | 67.2 | 2.09 |
| 3. $\Delta E_c$ halved | 18.3 | 0.570 |

For change 1, the initial slope predicts an increase of 3.87 nm, while the full formula gives 4.92 nm. For change 2, the shift of $B$ is 35.8 meV. For change 3, the built-in voltage falls to 0.990 V.

| Change | Grade length (nm) | Spike $h$ (eV) | Gain exponent (eV) | Factor on gain |
|---|---:|---:|---:|---:|
| 4. Half the length | 16.1 | 0.223 | 0.497 | 1.82 × 10⁻⁴ |
| 5. Old grade, higher $V_{BE}$ | 32.1 | 0.0462 | 0.674 | 0.167 |

The last column is $\exp(-h/k_BT)$, measured against a spike-free grade.

**Design consequence.** Within this model, $W_{\min}$ must be evaluated at the highest $V_{BE}$ at which the spike is to be absent. The same grade is then long enough at every lower $V_{BE}$. The upper limit is $V_{BE}=V_{bi}-\Delta E_c/q$, or 0.730 V for the reference parameters, where $B=0$ and $W_{\min}=x_n$.